Equivalence of quantized Peierls phases and dipole coupling with self-energy

Appendix: quantized Peierls phases and dipole coupling with self-energy

A.1 The form of the answer

A vector potential that is uniform over a molecule is a gradient, A = ∇(A·r). A constant c-number A is therefore a pure gauge and cannot change the electronic spectrum, so the matter Hamiltonian in its presence is a unitary image of the field-free one, e^{iA·d} H_el e^{−iA·d}, where d is the dipole operator. When A is quantized, A = λy with y the mode coordinate, the operator e^{iλ·d y} commutes with y and translates the conjugate momentum Π by λ·d. Removing A from the matter part must then turn the field energy ½Π² into ½(Π + λ·d)². This fixes the result: one bilinear term and one term ½(λ·d)², with a fixed ratio of coefficients. Dimensions agree. With mode volume Ω, the combination d²/Ω is an energy, so |λ|² is of order 1/Ω, and since the vacuum has ⟨y²⟩ = 1/(2ω), the root-mean-square phase on a bond of length R along λ is the dimensionless number η = λR/√(2ω).

A.2 Conventions and assumptions

Hartree atomic units are used, with electron charge q = −1 and minimal coupling p → p − qA. The potential is scaled so that E = −∂A/∂t. For modes α,

A = Σ_α A0_α (a_α + a_α†),  A0_α = λ_α/√(2ω_α).

The vector λ_α points along the polarization. In the vacuum the electric energy Ω⟨E²⟩/8π = Ωω²A0²/8π is half the zero-point energy, ω/4. Hence A0² = 2π/(ωΩ) and λ² = 2ωA0² = 4π/Ω. The zero-point energy is dropped from here on.

The equivalence holds under four assumptions.

(1) There are finitely many orthonormal spin orbitals i, and the position operator projected on them is diagonal. With fixed nuclei, d = d_nuc − Σ_i R_i n_i, where d_nuc is a constant vector.
(2) A is uniform and each orbital has a single position R_i, so the phase on bond ij is qA·(R_i − R_j).
(3) H_el = Σ_ij t_ij c_i†c_j + V, with V a function of the occupations n_i.
(4) The photon Fock space is complete and the phase factors are kept to all orders.

The sign of the phase follows from [x, p] = i, which gives e^{iqAx} p e^{−iqAx} = p + iqA[x, p] = p − qA. Minimal coupling is conjugation with e^{iqAx}, which multiplies the matrix element between positions R_i and R_j by e^{iqA·(R_i − R_j)}. The Peierls Hamiltonian is

H_P = Σ_ij t_ij e^{iqA·(R_i − R_j)} c_i†c_j + V + Σ_α ω_α a_α†a_α.

The statement to be proved is that, with U = exp(iA·d) and κ_α = A0_α·d,

U† H_P U = H_D = H_el + Σ_α [ ω_α a_α†a_α + iω_α κ_α (a_α† − a_α) + ½(λ_α·d)² ].

A.3 Proof

The operator U. By (1), every component of d is diagonal on occupation states |n⟩, with eigenvalue d_n. The operators a_α + a_α† commute with one another and with d. On the sector |n⟩,

U = Π_α exp[ i (A0_α·d_n)(a_α + a_α†) ],

a product of displacement operators exp(βa† − β*a) with β = iA0_α·d_n. Each is unitary and there are finitely many sectors, so U is unitary.

The matter part. Set G = A·d. From [n_j, c_i†] = δ_ij c_i†, and because d_nuc commutes with everything,

[G, c_i†] = −(A·R_i) c_i† = q(A·R_i) c_i†.

The factor A·R_i commutes with G, so the k-fold nested commutator is (qA·R_i)^k c_i†, and the series e^{iG} X e^{−iG} = X + i[G, X] + (i²/2)[G, [G, X]] + … sums to

U c_i† U† = e^{iqA·R_i} c_i†,  U c_j U† = e^{−iqA·R_j} c_j.

The second relation is the adjoint of the first. Convergence is no issue: in the representation where all y_α are multiplication operators, this is an identity between finite matrices at each value of A. Inserting U†U = 1 between c_i† and c_j gives U c_i†c_j U† = e^{iqA·(R_i − R_j)} c_i†c_j. By (3), V commutes with G. Therefore

H_P = U H_el U† + Σ_α ω_α a_α†a_α,

U† H_P U = H_el + Σ_α ω_α U† a_α†a_α U.

An interaction that moves charge is invariant only if it leaves the dipole along A unchanged. A pair hop c_i†c_j†c_k c_l acquires e^{iqA·(R_i + R_j − R_k − R_l)} by the same rule, and the theorem survives if H_P carries that phase.

The photon part. Let F(s) = e^{−isG} a_α e^{isG}. Then dF/ds = i e^{−isG}[a_α, G]e^{isG}. Since [a_α, a_β + a_β†] = δ_αβ, the commutator is [a_α, G] = κ_α. All components of d commute, so κ_α commutes with G and dF/ds = iκ_α. Integration from 0 to 1 gives

U† a_α U = a_α + iκ_α,  U† a_α† U = a_α† − iκ_α.

Because κ_α commutes with the photon operators,

ω_α (a_α† − iκ_α)(a_α + iκ_α) = ω_α a_α†a_α + iω_α κ_α (a_α† − a_α) + ω_α κ_α²,

and ω_α κ_α² = ω_α (λ_α·d)²/(2ω_α) = ½(λ_α·d)². This is H_D. Each mode contributes its own square, and no products (λ_α·d)(λ_β·d) with α ≠ β occur.

Domains. Let N = Σ ω_α a_α†a_α. The matter part of H_P is a finite sum of bounded operators, so H_P is self-adjoint on the domain of N. For H_D, in each mode ‖aψ‖² = ⟨ψ|a†aψ⟩ ≤ ‖ψ‖ ‖a†aψ‖, so ‖aψ‖ ≤ (ε/2)‖a†aψ‖ + ‖ψ‖/(2ε) for any ε > 0, and ‖a†ψ‖² = ‖aψ‖² + ‖ψ‖². Since κ_α is a finite matrix, the coupling is bounded relative to N with arbitrarily small constant, and the Kato–Rellich theorem makes H_D self-adjoint on the same domain. The algebra above holds on smooth, rapidly decaying functions of y. These form a core of N and hence of both Hamiltonians, and U, a multiplication by e^{iλ·d_n y} in each sector, maps them onto themselves. The identity therefore extends to the closures.

A.4 Equivalent forms and observables

For one mode define y = (a + a†)/√(2ω) and Π = i√(ω/2)(a† − a). Then A = λy and ωa†a = ½(Π² + ω²y²) − ω/2. Since ωA0 = λ√(ω/2), the coupling is (λ·d)Π, and

H_D = H_el + ½(Π + λ·d)² + ½ω²y² − ω/2,

as anticipated in A.1. The usual real form follows from W = exp(−iπa†a/2). Because e^{iθa†a} a e^{−iθa†a} = e^{−iθ}a, one has W†aW = −ia and W†a†W = ia†, so i(a† − a) becomes i(ia† + ia) = −(a + a†):

W† H_D W = H_el + ωa†a − √(ω/2)(λ·d)(a + a†) + ½(λ·d)².

This form has real matrices when t_ij is real.

The self-energy is the square of the many-body dipole,

½(λ·d)² = ½(λ·d_nuc − Σ_i λ·R_i n_i)²,

and contains the two-body terms (λ·R_i)(λ·R_j) n_i n_j. Keeping only its one-body part is an error. It is also the square of the projected dipole. If P projects the full electronic space on the model space and Q = 1 − P, then for the component x = λ·d of the full operator, P x² P = (PxP)² + PxQxP. The last term equals (QxP)†(QxP), is non-negative, and measures among other things the spread of each orbital about R_i. The Peierls model corresponds to (PxP)² alone.

An observable O of the Peierls picture is represented by U†OU. Occupations and d are unchanged. The photon number becomes (a† − iκ)(a + iκ), so a†a evaluated in an eigenstate of H_D is a different quantity. For the field, the hopping terms commute with A and [a†a, a + a†] = a† − a, so

E = −i[H_P, A] = iωA0(a − a†) = −λΠ,  U†EU = −λΠ − λ(λ·d).

In the dipole picture −λΠ is thus the displacement field D, and λ(λ·d) is 4π times the polarization d/Ω along the mode. In an eigenstate the mean of a commutator with the Hamiltonian vanishes, so ⟨E⟩ = 0 and ⟨D⟩ = λ(λ·⟨d⟩).

A constant shift d → d + d0 (a different origin for a charged system, or an omitted d_nuc) is generated by T = exp(iλ·d0 y), with T†ΠT = Π + λ·d0, and leaves the spectrum of H_D fixed. Without the self-energy it does not. Expanding,

T†[½Π² + (λ·d)Π]T = ½Π² + λ·(d + d0)Π + ½(λ·d0)² + (λ·d)(λ·d0),

so the model ½Π² + λ·(d + d0)Π is equivalent to the unshifted one plus −(λ·d)(λ·d0) − ½(λ·d0)². The first of these is a spurious static field on the electrons.

A.5 Weak-coupling limit

Take one mode, let d be the component along λ, and set S_n = |⟨n|d|0⟩|² and Δ_n = E_n − E_0 for eigenstates of H_el. In the Peierls picture,

U H_el U† = H_el + iA[d, H_el] − ½A²[d, [d, H_el]] + …

The double commutator is d²H_el − 2dH_el d + H_el d², with ground-state mean 2E_0ΣS_n − 2ΣS_nE_n = −2ΣS_nΔ_n. With ⟨A²⟩ = A0², the diamagnetic shift is A0²ΣS_nΔ_n. Applying [d, c_i†c_j] = q(R_i − R_j)c_i†c_j twice shows that it also equals −½A0²Σ t_ij (R_i − R_j)²⟨c_i†c_j⟩, the lattice form of the Thomas–Reiche–Kuhn sum rule. The linear term has ⟨n|i[d, H_el]|0⟩ = −iΔ_n⟨n|d|0⟩ and one-photon amplitude A0, giving −A0²ΣS_nΔ_n²/(Δ_n + ω). The sum is

A0² Σ S_nΔ_n [1 − Δ_n/(Δ_n + ω)] = ωA0² Σ S_nΔ_n/(Δ_n + ω).

In the dipole picture the self-energy gives ½λ²ΣS_n and the bilinear term gives −ω²A0²ΣS_n/(Δ_n + ω), both including n = 0. With ωA0² = λ²/2 the sum is ½λ²ΣS_n[1 − ω/(Δ_n + ω)]. Both pictures yield

E⁽²⁾ = ½λ² Σ_n S_nΔ_n/(Δ_n + ω) ≥ 0.

The permanent dipole, n = 0, cancels between the two dipole-picture terms. For ω ≪ Δ_n this second-order shift tends to ½λ² times the dipole variance, and for ω ≫ Δ_n it falls as 1/ω. The single-photon couplings are A0Δ_n√S_n and ωA0√S_n, equal only at resonance, so the bilinear terms of the two pictures cannot be interchanged.

A.6 Matrix elements

In a Fock basis the phase operator should be evaluated before truncation. For X = iηa† and Y = iηa the commutator [X, Y] = η² is a number, so e^{X+Y} = e^{−η²/2}e^X e^Y. Using a^r|n⟩ = √(n!/(n−r)!)|n−r⟩ on both sides of an intermediate state |k⟩,

⟨m|e^{iη(a+a†)}|n⟩ = e^{−η²/2} √(m! n!) Σ_k (iη)^{m+n−2k} / [k!(m−k)!(n−k)!].

For m ≥ n put j = n − k. The sum becomes (iη)^{m−n} Σ_j (−η²)^j/[(n−j)!(m−n+j)! j!], which is (iη)^{m−n} L_n^{(m−n)}(η²)/m! by the series definition of the associated Laguerre polynomial. Hence

⟨m|e^{iη(a+a†)}|n⟩ = (iη)^{m−n} √(n!/m!) e^{−η²/2} L_n^{(m−n)}(η²),

and the matrix is symmetric in m and n. With these elements, H_P restricted to M Fock states is a projection of the exact operator, as is H_D, so both ground energies are upper bounds. The two subspaces differ, since U does not preserve the cutoff, so at finite M the bounds are in general unequal. Both tend to the exact value as M grows, but they can also coincide by accident at particular parameters, so their agreement at one cutoff does not prove convergence. Exponentiating the truncated matrix of a + a† gives neither projection, and A.3 fails for it because the truncated operators obey [a, a†] = 1 − M|M−1⟩⟨M−1|.

Alternatively H_P is put on a uniform grid in ξ = (a + a†)/√2 with spacing h. The matter matrix at A = √2 A0 ξ is block diagonal in the grid index, and a†a = K + ξ²/2 − ½. The sinc-basis kinetic matrix is K_jk = (h/2π)∫(κ²/2)e^{iκh(j−k)}dκ over wave numbers |κ| < π/h. Direct integration gives π²/(6h²) for j = k, and ∫u² cos(mu)du = 4π(−1)^m/m² over (−π, π) gives (−1)^{j−k}/[h²(j−k)²] otherwise.

A.7 Worked example

The model has two sites and two electrons, with chosen inputs roughly typical of gas-phase NaCl: R = 2.36 Å = 4.4598 bohr, ε_Na = −5.1 eV, ε_Cl = −13.0 eV, U_Na = 4.6 eV, U_Cl = 9.4 eV, t = −1.0 eV = −0.036749 Ha, and an intersite term (n_Na − 1)(n_Cl − 1)/R with 1/R = 0.224228 Ha = 6.1015 eV. Cores of charge +1 sit at x_Na = −R/2 and x_Cl = +R/2, so d_nuc = 0. The Hamiltonian conserves spin, and the singlets are

|I⟩ = c†_Cl↑ c†_Cl↓|0⟩,  |C⟩ = (c†_Na↑ c†_Cl↓ + c†_Cl↑ c†_Na↓)|0⟩/√2,  |J⟩ = c†_Na↑ c†_Na↓|0⟩,

with dipoles −R, 0, +R. Their energies are 2(−13.0) + 9.4 − 6.1015 = −22.7015 eV, −5.1 − 13.0 = −18.1000 eV and 2(−5.1) + 4.6 − 6.1015 = −11.7015 eV. For g = Σ_σ c†_Naσ c_Clσ, the spin-up term on |I⟩ gives c†_Na↑c†_Cl↓|0⟩ and the spin-down term gives −c†_Na↓c†_Cl↑|0⟩ = c†_Cl↑c†_Na↓|0⟩, so g|I⟩ = √2|C⟩. On |C⟩ each component gives c†_Na↑c†_Na↓|0⟩/√2, so g|C⟩ = √2|J⟩. Both couplings are √2 t = −1.4142 eV. The three triplets have one electron on each site, energy −18.1000 eV and zero dipole, and are annihilated by g and g†, so they do not couple to the mode. They are left out below, and all levels quoted for this model are singlet levels.

Numerical diagonalization gives E_0 = −0.849453, E_1 = −0.661235, E_2 = −0.418765 Ha (−23.1148, −17.9931, −11.3952 eV), with ground weights 0.9202, 0.0786, 0.0012. The dipole is 4.4598 × (0.0012 − 0.9202) = −4.0986 e·bohr = −2.1689 e·Å = −10.417 D, somewhat larger in size than the roughly 9 D of the real molecule. The transition dipoles are 1.2357 and 0.0381 e·bohr.

The axial mode is resonant, ω = E_1 − E_0 = 0.188219 Ha = 5.1217 eV, with λ = 0.05. Then Ω = 4π/0.05² = 5026.5 bohr³ = 744.9 Å³, A0 = 0.05/√(2 × 0.188219) = 0.08149 and η = 0.08149 × 4.4598 = 0.3634. The operator g carries e^{iqA(x_Na − x_Cl)} = e^{iη(a+a†)}.

H_P was diagonalized on a ξ grid of 101 points and H_D in 40 Fock states. The lowest singlet levels in both are

−0.848533325, −0.678094831, −0.642248614, −0.497453018, −0.451204933 Ha,

or −23.08977, −18.45190, −17.47648, −13.53639, −12.27791 eV. The largest difference over eight levels is 6.1 × 10⁻¹⁵ Ha. The matrix U†H_P U − H_D, built from the Laguerre elements in a large basis and read at low photon numbers, has elements up to 1.7 × 10⁻¹⁵ Ha. A triangle of three sites with two spinless fermions and two non-parallel modes, which tests a closed loop, agrees to 1.6 × 10⁻¹⁴ Ha. The polariton splitting is 0.678095 − 0.642249 = 0.035846 Ha = 0.9754 eV.

The diamagnetic term is

0.08149² × [1.2357² × 0.188219 + 0.0381² × (0.849453 − 0.418765)] = 0.001913 Ha,

and the paramagnetic term, −0.000957 Ha, is close to minus half of it because Δ_1/(Δ_1 + ω) = ½. The total is 0.000956 Ha = 0.0260 eV. In the dipole picture λ²R²/2 = 0.024862 Ha, the self-energy is 0.024862 × (0.9202 + 0.0012) = 0.022908 Ha (0.6234 eV), and the bilinear term is −0.021953 Ha (−0.5974 eV). The same 0.0260 eV remains after a large cancellation caused by the permanent dipole. The exact shift is 0.000920 Ha = 0.0250 eV.

In the cavity ⟨d⟩ = −4.1279 e·bohr = −2.1844 e·Å = −10.492 D. The molecule becomes more ionic. To lowest order in t, the hop from |I⟩ with no photon to |C⟩ with m photons has relative weight |⟨m|e^{iη(a+a†)}|0⟩|² = e^{−η²}η^{2m}/m!, where e^{−η²/2} = 0.9361. These weights sum to one, but the m-photon term has the energy denominator Δ + mω in place of the I–C gap Δ, so the covalent admixture 2t²Σ_m e^{−η²}η^{2m}/[m!(Δ + mω)²] is below its field-free value 2t²/Δ². The displacement field is 0.05² × (−4.1279) = −0.010320 a.u., equal to the directly computed ⟨−λΠ⟩ in the ground state of H_D. The photon number is 0.002379 in both pictures when transformed. The bare a†a in the dipole picture gives 0.115486, mostly the static displacement of the mode by the mean dipole: [H_D, Π] = iω²y gives ⟨y⟩ = 0, ⟨E⟩ = 0 gives ⟨Π⟩ = −λ⟨d⟩, and hence |⟨a⟩|² = A0²⟨d⟩² = 0.08149² × 4.1279² = 0.1132.

The ground-energy errors for 1, 2, 4 and 8 Fock states are 2.40 × 10⁻², 1.03 × 10⁻³, 2.04 × 10⁻⁶ and about 1 × 10⁻¹¹ eV for H_P, and 5.91 × 10⁻¹, 6.03 × 10⁻², 1.69 × 10⁻⁴ and about 6 × 10⁻¹¹ eV for H_D. All are positive, as the variational argument requires. H_D is worse at small cutoff because the basis must first build that displacement: its energy ω|⟨a⟩|² = 5.1217 × 0.1132 = 0.58 eV accounts for nearly all of the one-state error of 0.591 eV.

A.8 Where the equivalence fails

Self-energy dropped. The ground energy is in error by −0.6327 eV and the splitting is 1.0588 eV. With the dipole shifted to d + eR the values are −0.0600 eV and 1.2643 eV. With the self-energy kept, the shifted dipole reproduces the levels of A.7.

Exponential expanded. At first order in A the ground error is −0.0513 eV, about the missing diamagnetic 0.0521 eV, which reverses the sign of the cavity shift. At second order the error drops to −0.0017 eV, yet the splitting moves from 1.0328 to 1.0409 eV, further from 0.9754 eV. The exact element ⟨1|e^{iη(a+a†)}|0⟩ is iηe^{−η²/2}, while both expansions give iη, since the quadratic term changes the photon number by an even amount. The factor 0.9361 first enters this element at third order, through (iη)³⟨1|(a + a†)³|0⟩/3! = −iη³/2. At resonance the leading splitting is twice the one-photon coupling, 2A0Δ_1√S_1 = 2 × 0.08149 × 0.188219 × 1.2357 Ha = 1.03 eV, so both expansions, which lack the factor, overestimate it. Level shifts also enter the splitting, so the factor does not fix the ratio to the exact value precisely.

Off-diagonal position. Suppose the Na and Cl orbitals have a position element x_12, so that d gains −x_12(g + g†). The Peierls phases contain only R_i and cannot depend on it. For one mode, [a, G] = κ still commutes with G = κ(a + a†), so the photon step of A.3 holds, and H_D with the full d is equivalent to e^{iAd}H_el e^{−iAd} + ωa†a, which is no longer of Peierls form. With x_12 = 0.30 Å both give −23.11064 eV, against −23.08977 eV for H_P, and the splitting falls to 0.3944 eV. The fall reflects the sign: for t < 0 the ground amplitudes c_I, c_C are positive, the first excited singlet is near −c_C|I⟩ + c_I|C⟩, and the transition dipole R c_I c_C is opposed by −√2 x_12(c_I² − c_C²). For several polarizations the projected components of d need not commute. Then κ_α does not commute with G, dF/ds is not constant, and further terms appear.

Loops with flux. If bond phases have the form χ_i − χ_j, their sum around any loop telescopes to zero. Conversely, if all loop sums vanish, χ_i defined by summing phases along any path from a reference site is path independent, and A.3 applies with A·R_i replaced by qχ_i. A periodic ring of L sites, with phase e^{iqAR} on every forward hop, has loop phase LqAR. Its levels for c-number A are 2t cos(k − qAR) with k = 2πm/L. They depend on A, so no unitary operator removes it. For one electron on three sites, with t, R, ω and λ as above and dipoles R, 0, −R, the open chain gives −1.34288 eV in both pictures. The ring gives −1.87504 eV for H_P and −1.84184 eV for H_D. The latter is, by the theorem, the Peierls model whose closing hop carries the phase −2qAR in place of qAR. The same obstruction arises for a non-uniform mode that threads magnetic flux through the cluster.

Computed values

```
1 Ha = 27.2114 eV, 1 bohr = 0.52918 A, 1 e*bohr = 2.5417 D
R = 4.4598 bohr = 2.36 A; lambda = 0.05 a.u.
eps_Na = -0.187422 Ha = -5.1000 eV
eps_Cl = -0.477741 Ha = -13.0000 eV
U_Na = 0.169047 Ha = 4.6000 eV
U_Cl = 0.345444 Ha = 9.4000 eV
t = -0.036749 Ha = -1.0000 eV
V=1/R = 0.224228 Ha = 6.1015 eV
H Na+Cl- = -0.834266 Ha = -22.7015 eV
H covalent = -0.665163 Ha = -18.1000 eV
H Na-Cl+ = -0.430024 Ha = -11.7015 eV
coupling sqrt2 t = -0.051971 Ha = -1.4142 eV
bare E0 = -0.849453 Ha = -23.1148 eV
bare E1 = -0.661235 Ha = -17.9931 eV
bare E2 = -0.418765 Ha = -11.3952 eV
omega = 0.188219 Ha = 5.1217 eV
lambda^2 R^2/2 = 0.024862 Ha = 0.6765 eV
omega*eta = 0.068406 Ha = 1.8614 eV
mode volume = 5026.5 bohr^3 = 744.9 A^3
A0 = 0.08149 a.u.; eta = A0 R = 0.3634; exp(-eta^2/2) = 0.9361
config dipoles (e*bohr): [-4.4598  0.      4.4598]
bare ground weights: [0.9202 0.0786 0.0012]
bare <d> = -4.0986 e*bohr = -2.1689 e*A = -10.417 D
|d_10| = 1.2357 e*bohr = 0.6539 e*A; |d_20| = 0.0381 e*bohr
level 0: Peierls -0.848533325 Ha, dipole -0.848533325 Ha = -23.08977 eV
level 1: Peierls -0.678094831 Ha, dipole -0.678094831 Ha = -18.45190 eV
level 2: Peierls -0.642248614 Ha, dipole -0.642248614 Ha = -17.47648 eV
level 3: Peierls -0.497453018 Ha, dipole -0.497453018 Ha = -13.53639 eV
level 4: Peierls -0.451204933 Ha, dipole -0.451204933 Ha = -12.27791 eV
max level difference (8 levels) = 6.1e-15 Ha
max |U+ H_P U - H_D| = 1.7e-15 Ha; two-mode triangle diff = 1.6e-14 Ha
polariton splitting = 0.035846 Ha = 0.9754 eV
exact ground shift = 0.000920 Ha = 0.0250 eV
2nd: diamagnetic = 0.001913 Ha = 0.0521 eV
2nd: paramagnetic = -0.000957 Ha = -0.0260 eV
2nd: self-energy = 0.022908 Ha = 0.6234 eV
2nd: bilinear = -0.021953 Ha = -0.5974 eV
2nd: total = 0.000956 Ha = 0.0260 eV
cavity <d> = -4.1279 e*bohr = -2.1844 e*A = -10.492 D
photons: Peierls 0.002379, transformed 0.002379, naive dipole a+a 0.115486
<D> = -0.010320 a.u.; lambda^2 <d> = -0.010320 a.u.
1 Fock states: E0 error Peierls 2.40e-02 eV, dipole 5.91e-01 eV
2 Fock states: E0 error Peierls 1.03e-03 eV, dipole 6.03e-02 eV
4 Fock states: E0 error Peierls 2.04e-06 eV, dipole 1.69e-04 eV
8 Fock states: E0 error Peierls 1.11e-11 eV, dipole 5.74e-11 eV
no self-energy, d: E0 error -0.6327 eV, splitting 1.0588 eV
no self-energy, d+eR: E0 error -0.0600 eV, splitting 1.2643 eV
Peierls 1st order: E0 error -0.0513 eV, splitting 1.0328 eV
Peierls 2nd order: E0 error -0.0017 eV, splitting 1.0409 eV
x12 = 0.30 A: E0 dipole -23.11064, full U -23.11064, Peierls -23.08977 eV
x12 case splitting = 0.3944 eV
open chain E0: Peierls -1.34288 eV, dipole -1.34288 eV
ring E0: Peierls -1.87504 eV, dipole -1.84184 eV
```
